# Linear tetrahedron occupation and density-of-states weights from bounded energy ratios: a program that tests the result

```python
# Stable linear-tetrahedron weights.  Corners e1<=e2<=e3<=e4, eps = sum lambda_i e_i.
# w_i(E) = <lambda_i theta(E-eps)> (volume average, theta(0)=1), g_i = right derivative dw_i/dE.
# k = number of e_i <= E; for i<=k<j: r_ij=(E-e_i)/(e_j-e_i), s_ij=(e_j-E)/(e_j-e_i) in [0,1].
# Claims: w_i, g_i are subtraction-free in r,s; valid at coincident corners; relative rounding
# error <= gamma_19 (w), gamma_15 (g), gamma_m = m u/(1-m u); sum|dw| <= 6 eta/(e4-e1) for input
# changes <= eta; g <= 3/(e4-e1); |g'| <= 6/((e4-e1) min(e3-e1,e4-e2)).  List indices start at 0; keys ij of r, s count corners from 1.
import numpy as np, random, itertools
from fractions import Fraction as Fr
from math import factorial, pi
from scipy.constants import hbar, m_e, e as qe
from scipy.optimize import brentq

def branch(k, e, E):
    r, s = {}, {}
    for i in range(k):
        for j in range(k, 4):
            d = e[j] - e[i]
            r[10*i+j+11] = (E - e[i])/d
            s[10*i+j+11] = (e[j] - E)/d
    W = e[3] - e[0]
    if k == 1:
        V = [r[12]*r[13]*r[14]]
        w = [V[0]*(1+s[12]+s[13]+s[14]), V[0]*r[12], V[0]*r[13], V[0]*r[14]]
        D = r[12]*r[13]/W
        g = [D*(s[12]+s[13]+s[14]), D*r[12], D*r[13], D*r[14]]
    elif k == 2:
        V = [r[13]*r[14], s[13]*r[23]*r[24], r[13]*s[14]*r[24]]
        w = [V[0]*(1+s[13]+s[14]) + V[1]*s[13] + V[2]*(s[13]+s[14]),
             V[0] + V[1]*(1+s[23]+s[24]) + V[2]*(1+s[24]),
             V[0]*r[13] + V[1]*(r[13]+r[23]) + V[2]*r[13],
             V[0]*r[14] + V[1]*r[24] + V[2]*(r[14]+r[24])]
        A, B = r[13]*s[23]/W, r[23]*s[24]/W
        g = [A*(s[13]+s[14]) + B*s[14], A*s[23] + B*(s[23]+s[24]),
             A*(r[13]+r[23]) + B*r[23], A*r[14] + B*(r[14]+r[24])]
    else:
        V = [r[14], s[14]*r[24], s[14]*s[24]*r[34]]
        w = [V[0]*(1+s[14]) + V[1]*s[14] + V[2]*s[14],
             V[0] + V[1]*(1+s[24]) + V[2]*s[24],
             V[0] + V[1] + V[2]*(1+s[34]),
             V[0]*r[14] + V[1]*(r[14]+r[24]) + V[2]*(r[14]+r[24]+r[34])]
        D = s[24]*s[34]/W
        g = [D*s[14], D*s[24], D*s[34], D*(r[14]+r[24]+r[34])]
    return [x/4 for x in w], g, r, s, V

def weights_exact(e, E):              # ratio algorithm, rational numbers, any corner order
    o = sorted(range(4), key=lambda i: e[i])
    k = sum(x <= E for x in e)
    if k in (0, 4):
        return [Fr(k, 16)]*4, [Fr(0)]*4
    w, g = branch(k, [e[i] for i in o], E)[:2]
    return [w[o.index(i)] for i in range(4)], [g[o.index(i)] for i in range(4)]

def weights_array(e, E):              # ratio algorithm, sorted rows, floating point
    k = (e <= E[:, None]).sum(1)
    w, g = np.zeros_like(e), np.zeros_like(e)
    w[k == 4] = 0.25
    for kk in (1, 2, 3):
        m = k == kk
        a, b, r, s, _ = branch(kk, [e[m, i] for i in range(4)], E[m])
        assert a[0].dtype == e.dtype
        for x in list(r.values()) + list(s.values()):
            assert np.all((x >= 0) & (x <= 1))
        w[m], g[m] = np.stack(a, 1), np.stack(b, 1)
    return w, g

def divdiff(x, E, p):                 # confluent divided difference of (E-x)_+^p / p!
    x = sorted(x)
    def taylor(y, q):
        return Fr(0) if y > E else (-1)**q*(E-y)**(p-q)/(factorial(p-q)*factorial(q))
    t = [taylor(y, 0) for y in x]
    for q in range(1, 5):
        t = [taylor(x[i], q) if x[i] == x[i+q] else (t[i+1]-t[i])/(x[i+q]-x[i]) for i in range(5-q)]
    return t[0]
ref_w = lambda e, E: [6*divdiff(list(e)+[y], E, 4) for y in e]
ref_g = lambda e, E: [6*divdiff(list(e)+[y], E, 3) for y in e]

def n_expanded(e, E):                 # expanded symmetric sum for the filled fraction
    tot = 0.0
    with np.errstate(all='ignore'):
        for i in range(4):
            den = np.prod([e[:, j]-e[:, i] for j in range(4) if j != i], axis=0)
            tot = tot + np.maximum(E-e[:, i], 0)**3/den
    return tot

rng = np.random.default_rng(1); random.seed(1)
# definition by Monte Carlo
lam = rng.dirichlet([1]*4, 1000000); zmax = 0
for e, E in [((0,1,2,4),.8), ((0,1,2,4),1.6), ((0,1,2,4),2.5), ((0,0,1,1),.3), ((0,0,0,1),.2), ((0,1,1,1),.9)]:
    e = np.array(e, float); f = lam*((lam@e) <= E)[:, None]
    z = np.abs(f.mean(0)-weights_array(e[None], np.array([E]))[0][0])/(f.std(0)/1000)
    zmax = max(zmax, z.max())
assert zmax < 5
print(f"Monte Carlo, largest deviation: {zmax:.2f} standard errors")

# exact identity with divided differences, all degeneracy patterns, E on and off corners
ncase = 0
for e in itertools.product([Fr(0), Fr(1, 3), Fr(1), Fr(7, 4)], repeat=4):
    for E in [Fr(-1), Fr(0), Fr(1, 7), Fr(1, 3), Fr(3, 5), Fr(1), Fr(4, 3), Fr(7, 4)]:
        w, g = weights_exact(e, E); ncase += 1
        assert w == ref_w(e, E)
        if max(e) > min(e):
            assert g == ref_g(e, E) and sum(g) <= 3/(max(e)-min(e))
            h = Fr(1, 10**8); w2 = weights_exact(e, E+h)[0]
            assert all(abs((b-a)/h-c) < 1e-5 for a, b, c in zip(w, w2, g))
print(f"exact rational identities checked: {ncase} cases")

# sensitivity bounds
lip = slope = 0
for _ in range(500):
    e = [Fr(random.randint(0, 10**4), 10**random.randint(4, 7)) for _ in range(3)] + [Fr(11, 10)]
    E = Fr(random.randint(0, 10**4), 10**random.randint(4, 7)); eta = Fr(1, 10**random.randint(1, 8))
    e2 = [x+eta*random.choice([-1, 1]) for x in e]; q = sorted(e); W = q[3]-q[0]
    lip = max(lip, sum(abs(a-b) for a, b in zip(ref_w(e, E), ref_w(e2, E)))*W/(6*eta))
    mn = min(q[2]-q[0], q[3]-q[1])
    if mn > 0:
        slope = max(slope, abs(sum(ref_g(e, E+eta))-sum(ref_g(e, E)))/eta*W*mn/6)
assert lip <= 1 and slope <= 1
print(f"largest sum|dw|/bound: {float(lip):.3f}; largest |dg/dE|/bound: {float(slope):.3f}")

class Count:                          # number of (1+delta) factors; subtraction only of inputs
    def __init__(a, n): a.n = n
    def __add__(a, b): return Count(max(a.n, b.n)+1)
    def __radd__(a, b): return Count(a.n+1)
    def __sub__(a, b):
        assert a.n == b.n == 0
        return Count(1)
    def __mul__(a, b): return Count(a.n+b.n+1)
    def __truediv__(a, b): return a if isinstance(b, int) else Count(a.n+b.n+1)
cnt = [branch(k, [Count(0)]*4, Count(0)) for k in (1, 2, 3)]
for k, c in enumerate(cnt):
    print(f"rounding counts k={k+1}: w {[x.n for x in c[0]]}, g {[x.n for x in c[1]]}")
mw, mg = (max(x.n for c in cnt for x in c[q]) for q in (0, 1))
gam = lambda m, u: m*u/(1-m*u)

def worst_error(e, E, u):             # floating ratio algorithm against exact divided differences
    w, g = weights_array(e, E); ew = eg = 0
    rel = lambda a, b: abs(Fr(float(a))-b)/b if b else (0 if a == 0 else 1)
    for i in range(len(E)):
        x, y = [Fr(float(t)) for t in e[i]], Fr(float(E[i]))
        ew = max([ew]+[rel(a, b) for a, b in zip(w[i], ref_w(x, y))])
        if x[3] > x[0]:
            eg = max([eg]+[rel(a, b) for a, b in zip(g[i], ref_g(x, y))])
    assert ew <= gam(mw, u) and eg <= gam(mg, u)
    return float(ew/Fr(u)), float(eg/Fr(u))
def clustered(M, lo, digits, unit, dtype):
    gaps = 10**(-digits*rng.random((M, 3))*rng.integers(0, 2, (M, 3)))*rng.random((M, 3))
    e = np.cumsum(np.c_[rng.uniform(lo, 2, M), gaps], 1); k = rng.integers(0, 3, M); i = np.arange(M)
    t = rng.random(M)*10**(-digits*rng.random(M)*rng.integers(0, 2, M))
    t = np.where(rng.random(M) < .5, t, 1-t)
    return (e*unit).astype(dtype), ((e[i, k]+t*(e[i, k+1]-e[i, k]))*unit).astype(dtype)
u64, u32 = 2.0**-53, 2.0**-24
print(f"double: u={u64:.3e}, gamma_{mw}={gam(mw,u64):.3e}, gamma_{mg}={gam(mg,u64):.3e}")
print("double, worst relative error in u: w %.2f, g %.2f" % worst_error(*clustered(1000, -2, 17, 1., np.float64), u64))
e32, E32 = clustered(400, .5, 8, qe, np.float32)
print("single, energies in J, worst error in u: w %.2f, g %.2f" % worst_error(e32, E32, u32))
with np.errstate(all='ignore'):
    prod = (e32[:, 1]-e32[:, 0])*(e32[:, 2]-e32[:, 0])*(e32[:, 3]-e32[:, 0])
assert np.all(prod == 0)
print(f"single, e21*e31*e41 in J^3 equal to zero in {int((prod == 0).sum())} of {len(prod)} cases")

# error growth of the expanded sum
ds = np.array([1e-3, 1e-4, 1e-5, 1e-6]); Es = rng.uniform(1.3, 1.7, 400)
for name, third, power in (("pair", lambda d: 1.7, 1), ("triple", lambda d: 1+2.3*d, 2)):
    err = []
    for d in ds:
        e = np.tile([1, 1+d, third(d), 2.3], (400, 1))
        err.append(np.abs(n_expanded(e, Es)-weights_array(e, Es)[0].sum(1)).mean())
    p = -np.polyfit(np.log(ds), np.log(err), 1)[0]
    assert abs(p-power) < .15
    print(f"expanded sum, {name}: error ~ delta^-{p:.2f}")

print("example 1: e = (1, 1+d, 1+3d, 2) eV, E = 1.4 eV")
for d in (2.0**-10, 2.0**-20, 2.0**-30, 0.0):
    e = np.array([[1, 1+d, 1+3*d, 2]]); E = np.array([1.4]); w, g = weights_array(e, E)
    nx = sum(ref_w([Fr(t) for t in e[0]], Fr(1.4)))
    print(f" d={d:.3e} eV: n={w.sum():.12f}, error ratio {float(abs(Fr(w.sum())-nx)):.1e}, expanded {abs(n_expanded(e,E)[0]-float(nx)):.1e}")
assert abs(w.sum()-(1-.6**3)) < 1e-14
print(" d=0: w =", " ".join(f"{x:.6f}" for x in w[0]), f"; g = {g.sum():.6f} 1/eV")
d = 2.0**-30; w, g, r, s, V = branch(2, [1, 1+d, 1+3*d, 2], 1+2*d)
print(f"d={d:.4e} eV, E=1+2d: r " + " ".join(f"{a}:{b:.4e}" for a, b in r.items()))
print(" s " + " ".join(f"{a}:{b:.9f}" for a, b in s.items()))
print(" V " + " ".join(f"{a:.4e}" for a in V) + "; w " + " ".join(f"{a:.4e}" for a in w))
print(" g_i " + " ".join(f"{a:.4e}" for a in g) + f" ; g = {sum(g):.6f} 1/eV")
one = [Fr(1)]*3+[Fr(2)]
g_above, g_below = sum(ref_g(one, Fr(1))), sum(ref_g(one, 1-Fr(d)))
assert g_below + 1 < sum(g) < g_above - .4
print(f" d=0: g(E=1 eV) = {float(g_above):.3f}, g just below = {float(g_below):.3f} 1/eV")
d = 1e-6; e = [1., 1+d, 1+3*d, 2.]; E = 1+4*d; w, g, r, s, V = branch(3, e, E)
w4c = .25-s[14]*s[24]*s[34]*(1+r[14]+r[24]+r[34])/4
w4 = ref_w([Fr(t) for t in e], Fr(E))[3]
ec, er = (float(abs(Fr(t)-w4)/w4) for t in (w4c, w[3]))
assert ec > 100*gam(mw, u64) and er <= gam(mw, u64)
print(f"d={d:.0e} eV, E=1+4d: w4={float(w4):.6e}, rel. error complement {ec:.1e}, ratio {er:.1e}")

# example 2: free electrons, simple cubic cell, shifted mesh, six tetrahedra per cube
a, N, ne = 0.40e-9, 24, 0.5; h = 2*pi/(a*N)
def mesh(k):
    eps = hbar**2/(2*m_e)*(k[:, None, None]**2+k[None, :, None]**2+k[None, None, :]**2)
    rows = []
    for perm in itertools.permutations(range(3)):
        c = [eps]
        for ax in perm:
            c.append(np.roll(c[-1], -1, ax))
        rows.append(np.stack([x.ravel() for x in c], 1))
    return eps, np.sort(np.concatenate(rows), 1)
eps, T = mesh((np.arange(N)+.5)*h-pi/a); eps2, T2 = mesh((np.arange(N)+.5-N/2)*h)
pref = 2/len(T); count = lambda t, E: pref*weights_array(t, np.full(len(t), E))[0].sum()
kF = (3*pi**2*ne)**(1/3)/a; EF0 = (hbar*kF)**2/(2*m_e); shift = (hbar*h)**2/(4*m_e)
EF = brentq(lambda E: count(T, E)-ne, .5*EF0, 1.3*EF0, xtol=1e-34, rtol=1e-15)
w, g = weights_array(T, np.full(len(T), EF)); U, dos = pref*(w*T).sum(), pref*g.sum()
assert abs((EF-EF0)/shift-1) < .05 and abs((U/ne-.6*EF0)/shift-1) < .05
assert abs(dos/(1.5*ne/EF0)-1) < .02
print(f"example 2: a={a:.2e} m, N={N}, electrons/cell={ne}, tetrahedra={len(T)}")
print(f" h={h:.4e} 1/m, kF={kF:.4e} 1/m, hbar^2 h^2/4m={shift:.4e} J")
print(f" EF exact={EF0:.5e} J ({EF0/qe:.4f} eV), mesh={EF:.5e} J ({EF/qe:.4f} eV)")
print(f" EF excess={EF-EF0:.4e} J, ratio to estimate {(EF-EF0)/shift:.4f}")
print(f" energy/electron exact={.6*EF0:.5e} J, mesh={U/ne:.5e} J, excess ratio {(U/ne-.6*EF0)/shift:.4f}")
print(f" DOS/cell exact={1.5*ne/EF0:.4e} 1/J, mesh={dos:.4e} 1/J")
cut = (T[:, 0] <= EF) & (EF < T[:, 3]); C = T[cut]; EC = np.full(len(C), EF)
gap = np.diff(C, axis=1).min(1)/(C[:, 3]-C[:, 0]); exact, near = gap == 0, (gap > 0) & (gap < 1e-10)
dev = np.abs(n_expanded(C, EC)-w[cut].sum(1)); bad = ~np.isfinite(dev) | (np.nan_to_num(dev) > 1e-3)
assert (exact | near).sum() > 0 and bad.sum() > 0 and not bad[~(exact | near)].any()
print(f" cut tetrahedra {len(C)}: exact coincidence {exact.sum()}, relative gap <1e-10 {near.sum()}")
print(f" expanded sum: not finite {(~np.isfinite(dev)).sum()}, finite with error >1e-3 {(bad & np.isfinite(dev)).sum()}")
if near.any():
    print(f" expanded sum, largest error in n for near coincidence: {dev[near].max():.2e}")
sel = rng.permutation(np.flatnonzero(exact | near))[:200]
print(f" ratio form on {len(sel)} degenerate tetrahedra, worst error in u: w %.2f, g %.2f" % worst_error(C[sel], EC[sel], u64))
eta = np.abs(eps-eps2).max(); bound = pref*(6*eta/(C[:, 3]-C[:, 0])).sum(); dn = abs(count(T, EF)-count(T2, EF))
assert dn <= bound+2e-15              # allowance for rounding in the two sums over the mesh
print(f" two roundings of the mesh: eta={eta:.2e} J, electron count change {dn:.1e}, bound {bound:.1e}")
print("checks complete")
```

Printed output:

```
Monte Carlo, largest deviation: 1.89 standard errors
exact rational identities checked: 2048 cases
largest sum|dw|/bound: 0.497; largest |dg/dE|/bound: 0.999
rounding counts k=1: w [18, 15, 15, 15], g [15, 13, 13, 13]
rounding counts k=2: w [17, 19, 18, 17], g [15, 15, 15, 15]
rounding counts k=3: w [16, 16, 17, 18], g [13, 13, 13, 15]
double: u=1.110e-16, gamma_19=2.109e-15, gamma_15=1.665e-15
double, worst relative error in u: w 5.29, g 5.60
single, energies in J, worst error in u: w 5.58, g 4.23
single, e21*e31*e41 in J^3 equal to zero in 400 of 400 cases
expanded sum, pair: error ~ delta^-1.04
expanded sum, triple: error ~ delta^-2.00
example 1: e = (1, 1+d, 1+3d, 2) eV, E = 1.4 eV
 d=9.766e-04 eV: n=0.783153564012, error ratio 8.2e-17, expanded 4.8e-13
 d=9.537e-07 eV: n=0.783999176023, error ratio 1.9e-17, expanded 2.6e-06
 d=9.313e-10 eV: n=0.783999999195, error ratio 5.2e-17, expanded 3.2e+00
 d=0.000e+00 eV: n=0.784000000000, error ratio 1.5e-17, expanded inf
 d=0: w = 0.217600 0.217600 0.217600 0.131200 ; g = 1.080000 1/eV
d=9.3132e-10 eV, E=1+2d: r 13:6.6667e-01 14:1.8626e-09 23:5.0000e-01 24:9.3132e-10
 s 13:0.333333333 14:0.999999998 23:0.500000000 24:0.999999999
 V 1.2418e-09 1.5522e-10 6.2088e-10; w 9.4426e-10 7.1789e-10 3.5571e-10 1.0481e-18
 g_i 9.4444e-01 9.1667e-01 6.3889e-01 2.0179e-09 ; g = 2.500000 1/eV
 d=0: g(E=1 eV) = 3.000, g just below = 0.000 1/eV
d=1e-06 eV, E=1+4d: w4=1.124998e-11, rel. error complement 6.1e-07, ratio 1.6e-17
example 2: a=4.00e-10 m, N=24, electrons/cell=0.5, tetrahedra=82944
 h=6.5450e+08 1/m, kF=6.1386e+09 1/m, hbar^2 h^2/4m=1.3074e-21 J
 EF exact=2.30024e-19 J (1.4357 eV), mesh=2.31343e-19 J (1.4439 eV)
 EF excess=1.3189e-21 J, ratio to estimate 1.0087
 energy/electron exact=1.38015e-19 J, mesh=1.39322e-19 J, excess ratio 1.0001
 DOS/cell exact=3.2605e+18 1/J, mesh=3.2639e+18 1/J
 cut tetrahedra 7530: exact coincidence 1442, relative gap <1e-10 220
 expanded sum: not finite 1442, finite with error >1e-3 94
 expanded sum, largest error in n for near coincidence: 5.12e-01
 ratio form on 200 degenerate tetrahedra, worst error in u: w 3.68, g 3.59
 two roundings of the mesh: eta=5.78e-34 J, electron count change 0.0e+00, bound 1.1e-14
checks complete
```
